# Where to put the read threshold between two unequal memory levels: a program that tests the result

```python
# RESULT UNDER TEST
# Two equally likely Gaussian memory levels, means m1 < m2, widths s1, s2.
# A cell is read as state 1 below the threshold t and as state 2 above it.
# The mean error is least where the two densities are equal, at
#   t = m1 + s1*(d^2 + 2*s2^2*L)/(s1*d + s2*R),
#   d = m2 - m1, L = ln(s2/s1), R = sqrt(d^2 + 2*(s2^2 - s1^2)*L).
# All voltages are in V. The midpoint is the optimum for s1 = s2, and for
# unequal widths only at one special separation.
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.stats import norm, exponnorm


def root_R(d, s1, s2):
    return np.sqrt(d**2 + 2*(s2**2 - s1**2)*np.log(s2/s1))


def best_threshold(m1, s1, m2, s2):
    d = m2 - m1
    top = s1*(d**2 + 2*s2**2*np.log(s2/s1))
    return m1 + top/(s1*d + s2*root_R(d, s1, s2))


def other_crossing(m1, s1, m2, s2):
    d = m2 - m1
    top = -d*s1**2 - s1*s2*root_R(d, s1, s2)
    return m1 + top/(s2**2 - s1**2)


def error(t, m1, s1, m2, s2, w1=0.5):
    return (w1*norm.sf((t - m1)/s1)
            + (1 - w1)*norm.cdf((t - m2)/s2))


def numerical_minimum(func, low, high):
    # global grid search, then local refinement; uses no derived formula
    grid = np.linspace(low, high, 4001)
    k = int(np.argmin(func(grid)))
    assert 0 < k < len(grid) - 1
    res = minimize_scalar(func, bounds=(grid[k - 1], grid[k + 1]),
                          method="bounded", options={"xatol": 1e-10})
    return res.x


def search(m1, s1, m2, s2, w1=0.5):
    pad = 6*max(s1, s2)
    return numerical_minimum(lambda t: error(t, m1, s1, m2, s2, w1),
                             m1 - pad, m2 + pad)


# --- closed root against direct minimisation of the error ---
cases = [(3.0, 0.4, 0.2), (3.0, 0.2, 0.4), (4.0, 1.0, 1.0),
         (1.0, 2.0, 1.0), (0.2, 3.0, 1.0), (0.5, 1.0, 2.5),
         (6.0, 1.0, 1.3)]
worst = 0.0
for d, s1, s2 in cases:
    gap = abs(search(0.0, s1, d, s2) - best_threshold(0.0, s1, d, s2))
    worst = max(worst, gap)
assert worst < 1e-5   # a flat minimum limits the search to about 1e-7

# --- the second crossing is a local maximum of the one-threshold error ---
wide = (0.0, 2.0, 1.0, 1.0)
t_low, t_high = best_threshold(*wide), other_crossing(*wide)
assert error(t_high, *wide) > error(t_high - 0.05, *wide)
assert error(t_high, *wide) > error(t_high + 0.05, *wide)


# --- unrestricted rule: half the integral of the smaller density ---
def gain_two(m1, s1, m2, s2):
    # for s1 > s2: cells above the upper crossing are given to state 1
    tb = other_crossing(m1, s1, m2, s2)
    return 0.5*(norm.sf((tb - m1)/s1) - norm.sf((tb - m2)/s2))


overlap = quad(lambda v: 0.5*min(norm.pdf(v, 0.0, 2.0),
                                 norm.pdf(v, 1.0, 1.0)),
               -25, 25, points=[t_low, t_high], limit=200)[0]
assert abs(error(t_low, *wide) - gain_two(*wide) - overlap) < 1e-7
assert gain_two(*wide) > 1e-3

# --- worked example: rough charge-trap flash values ---
m1, s1, m2, s2 = -1.0, 0.40, 2.0, 0.20
cell = (m1, s1, m2, s2)
d = m2 - m1
L = np.log(s2/s1)
R = root_R(d, s1, s2)
t_mid = 0.5*(m1 + m2)
t_bal = m1 + d*s1/(s1 + s2)
t_opt = best_threshold(*cell)
P_mid, P_bal, P_opt = (error(t, *cell) for t in (t_mid, t_bal, t_opt))
assert P_opt < P_bal < P_mid

# error probability by quadrature of the densities
for t in (t_mid, t_opt):
    up = quad(lambda v: norm.pdf(v, m1, s1), t, m1 + 12*s1,
              epsabs=0, epsrel=1e-9, limit=200)[0]
    down = quad(lambda v: norm.pdf(v, m2, s2), m2 - 12*s2, t,
                epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(0.5*(up + down)/error(t, *cell) - 1) < 1e-6

# the balanced threshold equalises the two conditional errors
e1_bal, e2_bal = norm.sf((t_bal - m1)/s1), norm.cdf((t_bal - m2)/s2)
assert abs(e1_bal/e2_bal - 1) < 1e-9
e1_opt, e2_opt = norm.sf((t_opt - m1)/s1), norm.cdf((t_opt - m2)/s2)

# curvature at the optimum by finite differences
p_opt = norm.pdf(t_opt, m1, s1)
curv = p_opt*R/(2*s1*s2)
h = 1e-3
curv_fd = (error(t_opt + h, *cell) - 2*P_opt
           + error(t_opt - h, *cell))/h**2
assert abs(curv_fd/curv - 1) < 1e-3


# large-separation formula: remainder must fall as the inverse cube of d
def remainder(sep):
    approx = sep*s1/(s1 + s2) + s1*s2*L/sep
    return approx - best_threshold(0.0, s1, sep, s2)


assert 7.0 < remainder(3.0)/remainder(6.0) < 9.0
t_far = t_bal + s1*s2*L/d

# special separation at which the midpoint is optimal
d_c = np.sqrt(8*s1**2*s2**2*L/(s2**2 - s1**2))
assert abs(search(0.0, s1, d_c, s2) - d_c/2) < 1e-6
assert search(0.0, s1, 1.2*d_c, s2) > 0.6*d_c   # narrower level's side
assert search(0.0, s1, 0.8*d_c, s2) < 0.4*d_c   # wider level's side
P_c = error(d_c/2, 0.0, s1, d_c, s2)

# separation below which the optimum leaves the interval of the means
d_in = min(s1, s2)*np.sqrt(2*abs(L))
assert search(0.0, s1, 1.02*d_in, s2) > 0
assert search(0.0, s1, 0.98*d_in, s2) < 0

# --- neglected effect: random loss of stored charge ---
gate_len, r_trap, t_block, eps_r = 30e-9, 45e-9, 7e-9, 3.9
cap = (2*np.pi*eps_r*epsilon_0*gate_len
       / np.log((r_trap + t_block)/r_trap))
v_one = q_e/cap               # threshold shift per electron


def after_loss(mean, width, lost):
    # neutral cell at 0 V; every carrier is lost independently, with the
    # same probability in all cells. The variance is taken at the mean charge.
    # Treating the aged levels as Gaussian, as is done below, slightly
    # overstates the error after loss.
    var = ((1 - lost)**2*width**2
           + lost*(1 - lost)*abs(mean)*v_one)
    return (1 - lost)*mean, np.sqrt(var)


rng = np.random.default_rng(7)
number = np.rint(rng.normal(m2, s2, 400000)/v_one).astype(int)
left = rng.binomial(number, 0.5)*v_one
mean_half, width_half = after_loss(m2, s2, 0.5)
assert abs(left.mean()/mean_half - 1) < 2e-3
assert abs(left.var()/width_half**2 - 1) < 0.015  # sampling about 0.002

lost = 0.05
aged = after_loss(m1, s1, lost) + after_loss(m2, s2, lost)
t_aged = best_threshold(*aged)
P_aged_old, P_aged_new = error(t_opt, *aged), error(t_aged, *aged)
assert P_aged_new < P_aged_old

# --- neglected effect: temperature drift of both levels ---
drift, heating = -1e-3, 60.0
shift_T = drift*heating
P_hot = error(t_opt, m1 + shift_T, s1, m2 + shift_T, s2)
assert P_hot > P_opt

# --- neglected effect: exponential tails towards the other level ---
frac, tail = 1e-4, 0.30
up_tail = exponnorm(tail/s1, loc=m1, scale=s1)
down_tail = exponnorm(tail/s2, loc=-m2, scale=s2)   # mirrored voltage


def error_tails(t):
    return ((1 - frac)*error(t, *cell)
            + 0.5*frac*(up_tail.sf(t) + down_tail.sf(-t)))


t_tail = numerical_minimum(error_tails, m1, m2)
dens1 = (1 - frac)*norm.pdf(t_tail, m1, s1) + frac*up_tail.pdf(t_tail)
dens2 = (1 - frac)*norm.pdf(t_tail, m2, s2) + frac*down_tail.pdf(-t_tail)
assert abs(dens1/dens2 - 1) < 1e-4

# --- neglected effects: unequal use of the states, read offset ---
w1 = 0.6
shift_w = search(*cell, w1) - t_opt
shift_w_formula = s1*s2*np.log(w1/(1 - w1))/R
assert abs(shift_w/shift_w_formula - 1) < 0.02
offset = 0.02
rise_up = error(t_opt + offset, *cell)/P_opt - 1
rise_down = error(t_opt - offset, *cell)/P_opt - 1

print(f"largest gap, search against formula: {worst:.1e} V")
print(f"erased level: mean {m1:.2f} V, width {s1:.2f} V")
print(f"programmed level: mean {m2:.2f} V, width {s2:.2f} V")
print(f"separation d: {d:.2f} V")
print(f"L = ln(s2/s1): {L:.4f} (no unit)")
print(f"R: {R:.4f} V")
print(f"midpoint threshold: {t_mid:.4f} V")
print(f"equal-width-count threshold: {t_bal:.4f} V")
print(f"logarithmic correction: {s1*s2*L/d:.4f} V")
print(f"large-separation threshold: {t_far:.4f} V")
print(f"optimal threshold: {t_opt:.4f} V")
print(f"other density crossing: {other_crossing(*cell):.4f} V")
print(f"erased density at midpoint: {norm.pdf(t_mid, m1, s1):.3e} 1/V")
print(f"programmed density at midpoint: {norm.pdf(t_mid, m2, s2):.3e} 1/V")
print(f"erased density at optimum: {p_opt:.4e} 1/V")
print(f"programmed density at optimum: {norm.pdf(t_opt, m2, s2):.4e} 1/V")
print(f"midpoint distance: {(t_mid-m1)/s1:.3f} s1, {(m2-t_mid)/s2:.3f} s2")
print(f"optimum distance: {(t_opt-m1)/s1:.3f} s1, {(m2-t_opt)/s2:.3f} s2")
print(f"mean error at midpoint: {P_mid:.3e}")
print(f"mean error at equal width count: {P_bal:.3e}")
print(f"mean error at optimum: {P_opt:.3e}")
print(f"error ratio midpoint/optimum: {P_mid/P_opt:.1f}")
print(f"misreads in 1e9 cells, midpoint: {1e9*P_mid:.0f}")
print(f"misreads in 1e9 cells, optimum: {1e9*P_opt:.0f}")
print(f"erased cells misread at optimum: {e1_opt:.3e}")
print(f"programmed cells misread at optimum: {e2_opt:.3e}")
print(f"curvature of error, formula: {curv:.4e} 1/V^2")
print(f"curvature of error, differences: {curv_fd:.4e} 1/V^2")
print(f"separation with optimal midpoint d_c: {d_c:.4f} V")
print(f"mean error at that separation: {P_c:.4f}")
print(f"least d for optimum between means: {d_in:.4f} V")
print(f"gain from second crossing: {gain_two(*cell):.1e}")
print(f"gate length {gate_len*1e9:.0f} nm, trap radius {r_trap*1e9:.0f} nm")
print(f"blocking oxide {t_block*1e9:.0f} nm, permittivity {eps_r:.1f}")
print(f"threshold shift per electron: {v_one*1e3:.2f} mV")
print(f"electrons in programmed cell: {m2/v_one:.0f}")
print(f"charge lost: {100*lost:.0f} %")
print(f"erased after loss: {aged[0]:.3f} V, width {aged[1]:.4f} V")
print(f"programmed after loss: {aged[2]:.3f} V, width {aged[3]:.4f} V")
print(f"error after loss, old threshold: {P_aged_old:.3e}")
print(f"optimal threshold after loss: {t_aged:.4f} V")
print(f"error after loss, new threshold: {P_aged_new:.3e}")
print(f"drift {drift*1e3:.1f} mV/K, heating {heating:.0f} K")
print(f"level shift on heating: {shift_T:.3f} V")
print(f"error when hot, old threshold: {P_hot:.3e}")
print(f"tail fraction {frac:.0e}, tail decay {tail:.2f} V")
print(f"error with tails at midpoint: {error_tails(t_mid):.3e}")
print(f"error with tails, Gaussian optimum: {error_tails(t_opt):.3e}")
print(f"optimal threshold with tails: {t_tail:.4f} V")
print(f"error with tails, new optimum: {error_tails(t_tail):.3e}")
print(f"shift for erased share {w1:.1f}: {shift_w:.4f} V")
print(f"same shift from formula: {shift_w_formula:.4f} V")
print(f"error rise, read offset +{offset:.2f} V: {100*rise_up:.1f} %")
print(f"error rise, read offset -{offset:.2f} V: {100*rise_down:.1f} %")
print("finished without a failed check")
```

Running it gives:

```
largest gap, search against formula: 2.2e-08 V
erased level: mean -1.00 V, width 0.40 V
programmed level: mean 2.00 V, width 0.20 V
separation d: 3.00 V
L = ln(s2/s1): -0.6931 (no unit)
R: 3.0276 V
midpoint threshold: 0.5000 V
equal-width-count threshold: 1.0000 V
logarithmic correction: -0.0185 V
large-separation threshold: 0.9815 V
optimal threshold: 0.9816 V
other density crossing: 5.0184 V
erased density at midpoint: 8.815e-04 1/V
programmed density at midpoint: 1.217e-12 1/V
erased density at optimum: 4.6730e-06 1/V
programmed density at optimum: 4.6730e-06 1/V
midpoint distance: 3.750 s1, 7.500 s2
optimum distance: 4.954 s1, 5.092 s2
mean error at midpoint: 4.421e-05
mean error at equal width count: 2.867e-07
mean error at optimum: 2.703e-07
error ratio midpoint/optimum: 163.5
misreads in 1e9 cells, midpoint: 44209
misreads in 1e9 cells, optimum: 270
erased cells misread at optimum: 3.635e-07
programmed cells misread at optimum: 1.772e-07
curvature of error, formula: 8.8424e-05 1/V^2
curvature of error, differences: 8.8428e-05 1/V^2
separation with optimal midpoint d_c: 0.5438 V
mean error at that separation: 0.1677
least d for optimum between means: 0.2355 V
gain from second crossing: 4.6e-52
gate length 30 nm, trap radius 45 nm
blocking oxide 7 nm, permittivity 3.9
threshold shift per electron: 3.56 mV
electrons in programmed cell: 562
charge lost: 5 %
erased after loss: -0.950 V, width 0.3802 V
programmed after loss: 1.900 V, width 0.1909 V
error after loss, old threshold: 4.693e-07
optimal threshold after loss: 0.9299 V
error after loss, new threshold: 2.845e-07
drift -1.0 mV/K, heating 60 K
level shift on heating: -0.060 V
error when hot, old threshold: 4.960e-07
tail fraction 1e-04, tail decay 0.30 V
error with tails at midpoint: 4.544e-05
error with tails, Gaussian optimum: 2.530e-06
optimal threshold with tails: 0.9144 V
error with tails, new optimum: 2.320e-06
shift for erased share 0.6: 0.0107 V
same shift from formula: 0.0107 V
error rise, read offset +0.02 V: 7.2 %
error rise, read offset -0.02 V: 6.1 %
finished without a failed check
```
